**Gold(I) against silver(I): lanthanide and relativistic contractions separated**

The program compares silver, gold and a model gold without a 4f shell (`no4f`, nuclear charge Z = 65), each without relativity (`NR`) and with the spin-free relativistic Hamiltonian (`X2C`). Here n* is the effective quantum number defined by the valence s energy ε = −1/(2n*²), and γ = √(1 − Z²/c²) in atomic units. It asserts that the nonrelativistic ions obey the virial theorem to 0.1 percent and that the relativistic fall of n* agrees with 1 − γ to within 30 percent. For the hydrides it asserts that neither the 4f shell alone nor relativity alone makes the gold bond shorter than the silver bond, while both together do. It also asserts that the AuH bond shortens when relativity is added with the orbitals unrelaxed, and that the all-electron bond lengths agree with effective-core-potential values to within 4 pm. The output shows a gold–silver difference in the hydrides of +31.9 pm with neither cause, +5.6 pm with 4f only, +22.3 pm with relativity only and −11.7 pm with both. In [M(PH3)2]+, where the two causes are not separated, gold comes out smaller by 16.9 pm at Hartree–Fock level and by 10.4 pm at MP2 level, both in a small basis without f functions.

## Check in Python

```python
# Results under test: gold(I) is smaller than silver(I) in [M(PH3)2]+. In the
# hydrides MH this takes two contractions together: imperfect screening by 4f
# (lanthanide contraction) and relativity. Neither alone takes gold below silver.
# The two causes are not separated for the phosphine complexes.
# Symbols: Z nuclear charge; c speed of light (atomic units); eps valence-s energy;
# nstar = 1/sqrt(-2 eps); gamma = sqrt(1-(Z/c)^2); R bond length.
# NR: nonrelativistic; X2C: spin-free relativistic one-electron Hamiltonian.
# "no4f": nucleus Z=65 with gold's outer shells and an empty 4f shell (a model).
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy.linalg import eigh
from scipy.special import gamma as gamma_function
from scipy.constants import physical_constants, fine_structure
from pyscf import gto, scf, df, mp, lib

PM = physical_constants["Bohr radius"][0] * 1e12
EV = physical_constants["Hartree energy in eV"][0]


def even_tempered(sets):
    return [[l, [a * q**k, 1.0]] for l, a, q, n in sets for k in range(n)]


def heavy_basis(with_f):
    """Sets reach the large exponents needed by the 2p, 3d and 4f shells of gold."""
    sets = [(0, 0.02, 2.7, 18), (1, 0.03, 3.0, 13), (2, 0.08, 3.0, 10)]
    return even_tempered(sets + ([(3, 1.3, 2.9, 6)] if with_f else []))


def fitting_basis(with_f):
    sets = [(0, 0.04, 2.3, 21), (1, 0.05, 2.4, 16), (2, 0.06, 2.5, 15),
            (3, 0.10, 2.6, 12), (4, 0.16, 2.7, 10)]
    return even_tempered(sets + ([(5, 1.4, 2.8, 6), (6, 2.6, 3.0, 5)] if with_f else []))


def extrapolate(focks, errors):
    """Direct inversion in the iterative subspace (DIIS)."""
    focks, errors = focks[-8:], errors[-8:]
    n = len(focks)
    a = -np.ones((n + 1, n + 1))
    a[n, n] = 0.0
    e = np.array(errors)
    a[:n, :n] = e @ e.T / (e[-1] @ e[-1])
    rhs = np.zeros(n + 1)
    rhs[n] = -1.0
    weights = np.linalg.lstsq(a, rhs, rcond=None)[0][:n]
    return sum(w * f for w, f in zip(weights, focks))


def hamiltonians(mol):
    nonrel = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return {"NR": nonrel, "X2C": scf.RHF(mol).sfx2c1e().get_hcore()}


def spread(coef, l, first, nao):
    """Copy radial coefficients to all 2l+1 components."""
    n = coef.shape[1]
    out = np.zeros((nao, (2 * l + 1) * n))
    for m in range(2 * l + 1):
        out[first[l] + m, m * n:(m + 1) * n] = coef
    return out


def solve_ions(symbol, occ):
    """Spherical closed-shell Hartree-Fock for M+, without and with relativity."""
    with_f = 3 in occ
    mol = gto.M(atom=[[symbol, (0., 0., 0.)]], unit="Bohr", charge=1, verbose=0,
                basis={symbol: heavy_basis(with_f)})
    b = lib.unpack_tril(df.incore.cholesky_eri(
        mol, auxbasis={symbol: fitting_basis(with_f)}))
    naux, nao = b.shape[:2]
    loc = mol.ao_loc_nr()
    first = {l: np.array([loc[i] for i in range(mol.nbas) if mol.bas_angular(i) == l])
             for l in occ}
    s_full, t_full = mol.intor("int1e_ovlp"), mol.intor("int1e_kin")
    v_full = mol.intor("int1e_nuc")
    s = {l: s_full[np.ix_(i, i)] for l, i in first.items()}
    rows = {l: np.ascontiguousarray(b[:, i, :]) for l, i in first.items()}
    diag = {l: rows[l][:, :, i] for l, i in first.items()}
    summed = {l: sum(b[:, i + m, :][:, :, i + m] for m in range(2 * l + 1))
              for l, i in first.items()}
    orth = {}
    for l in occ:
        w, u = np.linalg.eigh(s[l])
        orth[l] = (u / np.sqrt(w)) @ u.T
    # starting orbitals: hydrogen-like with roughly screened charges
    charge = mol.atom_charge(0)
    shell = {n: sum(2 * (2 * l + 1) for l in occ if l < n <= l + occ[l])
             for n in range(1, 7)}
    coef = {}
    for l, i in first.items():
        columns = []
        for n in range(l + 1, l + occ[l] + 1):
            z = charge - 0.85 * sum(shell[k] for k in range(1, n)) - 0.35 * shell[n]
            h0 = t_full[np.ix_(i, i)] + z / charge * v_full[np.ix_(i, i)]
            columns.append(eigh(h0, s[l])[1][:, n - l - 1])
        coef[l] = np.array(columns).T
    exps = np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)
                     if mol.bas_angular(i) == 0])
    norm = np.sqrt(2 * (2 * exps)**1.5 / gamma_function(1.5))
    pair = exps[:, None] + exps[None, :]
    overlap = np.outer(norm, norm) * gamma_function(1.5) / (2 * pair**1.5)
    assert np.allclose(overlap, s[0], atol=1e-9)
    r_matrix = np.outer(norm, norm) * gamma_function(2.0) / (2 * pair**2)
    results = {}
    for kind, h_full in hamiltonians(mol).items():
        focks, errors, converged = [], [], False
        for _ in range(80):
            full = np.hstack([spread(coef[l], l, first, nao) for l in occ])
            dens = {l: coef[l] @ coef[l].T for l in occ}
            rho = sum(2 * np.tensordot(summed[l], dens[l], 2) for l in occ)
            fock, error = {}, []
            for l, i in first.items():
                y = (rows[l].reshape(-1, nao) @ full).reshape(naux, len(i), -1)
                y = y.transpose(1, 0, 2).reshape(len(i), -1)
                fock[l] = h_full[np.ix_(i, i)] + np.tensordot(rho, diag[l], 1) - y @ y.T
                fds = fock[l] @ dens[l] @ s[l]
                error.append((orth[l] @ (fds - fds.T) @ orth[l]).ravel())
            errors.append(np.concatenate(error))
            focks.append(np.concatenate([fock[l].ravel() for l in occ]))
            if abs(errors[-1]).max() < 1e-5:
                converged = True
                break
            mixed, start = extrapolate(focks, errors), 0
            for l in occ:
                n = len(first[l])
                f = mixed[start:start + n * n].reshape(n, n)
                start += n * n
                coef[l] = eigh((f + f.T) / 2, s[l])[1][:, :occ[l]]
        assert converged, (symbol, kind)
        solved = {l: eigh((fock[l] + fock[l].T) / 2, s[l]) for l in occ}
        orbitals = {l: solved[l][1] for l in occ}
        energy = sum((2 * l + 1) * np.sum(dens[l] * (h_full[np.ix_(i, i)] + fock[l]))
                     for l, i in first.items())
        kinetic = sum(2 * (2 * l + 1) * np.sum(dens[l] * t_full[np.ix_(i, i)])
                      for l, i in first.items())
        valence = orbitals[0][:, occ[0]]
        results[kind] = dict(orbitals=orbitals, eps=solved[0][0][occ[0]],
                             radius=valence @ r_matrix @ valence,
                             virial=-energy / kinetic)
    return dict(symbol=symbol, occ=occ, first=first, nao=nao, Z=charge, **results)


def orbital_space(ion, kind, nao):
    """Frozen core, then active atomic orbitals, then hydrogen functions."""
    core, active, small, outer = [], [], [], []
    for l, n_occ in ion["occ"].items():
        n_core = n_occ if l == 3 else n_occ - 1
        c = ion[kind]["orbitals"][l]
        core.append(spread(c[:, :n_core], l, ion["first"], ion["nao"]))
        if l < 3:
            n_large, n_small = (7, 5, 4)[l], (5, 4, 3)[l]
            active.append(spread(c[:, n_core:n_core + n_large], l,
                                 ion["first"], ion["nao"]))
            rank = np.tile(np.arange(n_large), 2 * l + 1)
            small.extend(rank < n_small)
            outer.extend(rank == 0)
    heavy = np.hstack(core + active)
    n_core = sum(x.shape[1] for x in core)
    n_h = nao - ion["nao"]
    w = np.zeros((nao, heavy.shape[1] + n_h))
    w[:ion["nao"], :heavy.shape[1]] = heavy
    w[ion["nao"]:, heavy.shape[1]:] = np.eye(n_h)
    keep = np.array([True] * n_core + small + [True] * n_h)
    occupied = np.array([False] * n_core + outer + [False] * n_h)
    return w, n_core, keep, occupied


def frozen_core_scf(h, s, b, n_core, outer, repulsion):
    """Closed-shell Hartree-Fock with ten active pairs outside a frozen core."""
    n = len(h)
    w, u = np.linalg.eigh(s)
    root, inverse = (u * np.sqrt(w)) @ u.T, (u / np.sqrt(w)) @ u.T
    q = inverse @ np.linalg.qr(root[:, :n_core], mode="complete")[0][:, n_core:]

    def repulsion_field(c):
        y = b @ c
        rho = 2 * np.einsum("Lpi,pi->L", y, c)
        y = y.transpose(1, 0, 2).reshape(n, -1)
        return np.tensordot(rho, b, 1) - y @ y.T

    core = np.eye(n)[:, :n_core]
    f_core = h + repulsion_field(core)
    e_core = np.trace((h + f_core)[:n_core, :n_core]) + repulsion
    c = np.eye(n)[:, outer]
    focks, errors = [], []
    for step in range(80):
        f = f_core + repulsion_field(c)
        d = c @ c.T
        if step:
            fds = f @ d @ s
            errors.append((q.T @ (fds - fds.T) @ q).ravel())
            focks.append(f)
            if abs(errors[-1]).max() < 1e-5:
                return e_core + np.sum(d * (f_core + f)), 2 * (core @ core.T + d)
            f = extrapolate(focks, errors)
        c = q @ np.linalg.eigh(q.T @ f @ q)[1][:, :10]
    raise AssertionError("hydride calculation did not converge")


def bond_minimum(lengths, energies):
    """Minimum of the interpolating polynomial in 1/R^2."""
    lengths, energies = np.array(lengths), np.array(energies)
    x = (lengths.mean() / lengths)**2
    p = np.polyfit(x, energies - energies.min(), len(x) - 1)
    good = [z.real for z in np.roots(np.polyder(p)) if abs(z.imag) < 1e-9
            and np.polyval(np.polyder(p, 2), z.real) > 0
            and 0.85 * x.min() < z.real < 1.15 * x.max()]
    assert good, "no minimum near the scanned lengths"
    return lengths.mean() / np.sqrt(min(good, key=lambda z: np.polyval(p, z)))


def hydride_bonds(ion, lengths):
    symbol, with_f = ion["symbol"], 3 in ion["occ"]
    h_fit = gto.basis.load("def2-universal-jkfit", "H")
    curves = {"NR": [], "X2C": [], "first": [], "small": []}
    for length in lengths:
        mol = gto.M(atom=[[symbol, (0., 0., 0.)], ["H", (0., 0., length / PM)]],
                    unit="Bohr", verbose=0,
                    basis={symbol: heavy_basis(with_f), "H": "def2-tzvp"})
        b = lib.unpack_tril(df.incore.cholesky_eri(
            mol, auxbasis={symbol: fitting_basis(with_f), "H": h_fit}))
        nao = b.shape[1]
        s, hs = mol.intor("int1e_ovlp"), hamiltonians(mol)
        for kind in ("NR", "X2C"):
            w, n_core, keep, outer = orbital_space(ion, kind, nao)
            half = (b.reshape(-1, nao) @ w).reshape(len(b), nao, -1)
            bw = np.matmul(w.T, half)
            hw, sw = w.T @ hs[kind] @ w, w.T @ s @ w
            energy, density = frozen_core_scf(hw, sw, bw, n_core, outer,
                                              mol.energy_nuc())
            curves[kind].append(energy)
            if kind == "NR":
                change = w.T @ (hs["X2C"] - hs["NR"]) @ w
                curves["first"].append(energy + np.sum(density * change))
            elif symbol != "Tb":
                k = np.ix_(keep, keep)
                curves["small"].append(frozen_core_scf(
                    hw[k], sw[k], np.ascontiguousarray(bw[:, keep][:, :, keep]),
                    n_core, outer[keep], mol.energy_nuc())[0])
    return {key: bond_minimum(lengths, e) for key, e in curves.items() if e}


def without_f(name, symbol):
    return [shell for shell in gto.basis.load(name, symbol) if shell[0] < 3]


def ecp_hydride(symbol, lengths):
    energies = []
    for length in lengths:
        mol = gto.M(atom=[[symbol, (0., 0., 0.)], ["H", (0., 0., length / PM)]],
                    unit="Bohr", verbose=0, ecp={symbol: "def2-tzvp"},
                    basis={symbol: without_f("def2-tzvp", symbol), "H": "def2-tzvp"})
        mf = scf.RHF(mol)
        energies.append(mf.kernel())
        assert mf.converged
    return bond_minimum(lengths, energies)


PH_LENGTH, MPH_ANGLE = 141.0, 117.0      # chosen ligand geometry: pm, degrees


def phosphine_energy(symbol, length, basis, correlated):
    tilt = np.radians(180.0 - MPH_ANGLE)
    atoms = [[symbol, (0., 0., 0.)]]
    for side in (1, -1):
        atoms.append(["P", (0., 0., side * length / PM)])
        for k in range(3):
            phi = 2 * np.pi * k / 3 + (np.pi / 3 if side < 0 else 0.0)
            rho = PH_LENGTH * np.sin(tilt) / PM
            z = side * (length + PH_LENGTH * np.cos(tilt)) / PM
            atoms.append(["H", (rho * np.cos(phi), rho * np.sin(phi), z)])
    mol = gto.M(atom=atoms, unit="Bohr", charge=1, verbose=0,
                ecp={symbol: "def2-tzvp"},
                basis={symbol: without_f(basis, symbol), "P": without_f(basis, "P"),
                       "H": "6-31g"})
    mf = scf.RHF(mol).density_fit(auxbasis="def2-universal-jkfit")
    mf.conv_tol = 1e-8
    hf = mf.kernel()
    assert mf.converged
    if not correlated:
        return hf, None
    pt = mp.MP2(mf)
    pt.kernel()
    return hf, hf + float(pt.e_corr)


def phosphine_bonds(symbol, lengths):
    lengths = np.array(lengths)
    hf, mp2 = np.array([phosphine_energy(symbol, r, "def2-svp", True)
                        for r in lengths]).T
    ends = [phosphine_energy(symbol, lengths[i], "def2-tzvp", False)[0] - hf[i]
            for i in (0, -1)]
    larger = hf + np.interp(lengths, lengths[[0, -1]], ends)
    return {"HF": bond_minimum(lengths, hf), "MP2": bond_minimum(lengths, mp2),
            "HF larger basis": bond_minimum(lengths, larger)}


# ---- ions M+ and their valence s orbital -------------------------------------
ions = {"Ag": solve_ions("Ag", {0: 4, 1: 3, 2: 2}),
        "no4f": solve_ions("Tb", {0: 5, 1: 4, 2: 3}),
        "Au": solve_ions("Au", {0: 5, 1: 4, 2: 3, 3: 1})}
print("Valence s orbital in the field of M+ (Hartree-Fock)")
for name, ion in ions.items():
    nstar = {k: 1 / np.sqrt(-2 * ion[k]["eps"]) for k in ("NR", "X2C")}
    drop = nstar["NR"] - nstar["X2C"]
    rule = 1 - np.sqrt(1 - (ion["Z"] * fine_structure)**2)
    for k in ("NR", "X2C"):
        print(f"{name:5s} Z={ion['Z']} {k:3s}: energy {ion[k]['eps'] * EV:.2f} eV, "
              f"mean radius {ion[k]['radius'] * PM:.1f} pm, n* {nstar[k]:.3f}")
    print(f"{name:5s} Z/c {ion['Z'] * fine_structure:.3f}, drop of n* {drop:.3f}, "
          f"rule 1-gamma {rule:.3f}")
    print(f"{name:5s} NR virial ratio -E/T minus 1: {ion['NR']['virial'] - 1:.1e}")
    assert abs(ion["NR"]["virial"] - 1) < 1e-3
    assert abs(drop / rule - 1) < 0.30      # rule ignores screening and relaxation
    assert ion["X2C"]["radius"] < ion["NR"]["radius"]
assert ions["Au"]["NR"]["radius"] < ions["no4f"]["NR"]["radius"]
assert ions["Au"]["NR"]["eps"] < ions["no4f"]["NR"]["eps"]

# ---- hydrides: the two contractions of a bond --------------------------------
bonds = {"Ag": hydride_bonds(ions["Ag"], [158., 173., 190.]),
         "no4f": hydride_bonds(ions["no4f"], [168., 185., 204., 226.]),
         "Au": hydride_bonds(ions["Au"], [140., 156., 174., 194.])}
ag, no4f, au = bonds["Ag"], bonds["no4f"], bonds["Au"]
print("Hydride bond lengths M-H (all-electron Hartree-Fock)")
for name, bond in bonds.items():
    print(f"{name:5s} NR {bond['NR']:.1f} pm, X2C {bond['X2C']:.1f} pm, "
          f"relativistic contraction {bond['NR'] - bond['X2C']:.1f} pm")
print(f"lanthanide contraction, NR: {no4f['NR'] - au['NR']:.1f} pm")
print(f"lanthanide contraction, X2C: {no4f['X2C'] - au['X2C']:.1f} pm")
coupling = (au["NR"] - au["X2C"]) - (no4f["NR"] - no4f["X2C"])
print(f"coupling of the two contractions: {coupling:.1f} pm")
print(f"no4f minus Ag, NR (neither cause): {no4f['NR'] - ag['NR']:+.1f} pm")
print(f"Au minus Ag, NR (4f only): {au['NR'] - ag['NR']:+.1f} pm")
print(f"no4f minus Ag, X2C (relativity only): {no4f['X2C'] - ag['X2C']:+.1f} pm")
print(f"Au minus Ag, X2C (both): {au['X2C'] - ag['X2C']:+.1f} pm")
print(f"AuH, full relativistic change averaged over NR orbitals: {au['first']:.1f} pm")
for name in ("Ag", "Au"):
    shift = bonds[name]["X2C"] - bonds[name]["small"]
    print(f"{name}H shift on enlarging the valence space: {shift:+.2f} pm")
    assert abs(shift) < 2.0
assert no4f["NR"] > au["NR"] > ag["NR"]
assert no4f["X2C"] > ag["X2C"] > au["X2C"]
assert coupling > 0
assert au["first"] < au["NR"] - 3.0

ecp = {"Ag": ecp_hydride("Ag", [160., 170., 182.]),
       "Au": ecp_hydride("Au", [147., 157., 169.])}
for name, value in ecp.items():
    print(f"{name}H from effective core potential: {value:.1f} pm")
    assert abs(value - bonds[name]["X2C"]) < 4.0   # different cores and basis sets

# ---- the phosphine complexes themselves --------------------------------------
print(f"[M(PH3)2]+: P-H {PH_LENGTH:.0f} pm, angle M-P-H {MPH_ANGLE:.0f} degrees")
phosphines = {"Ag": phosphine_bonds("Ag", [236., 250., 264.]),
              "Au": phosphine_bonds("Au", [227., 240., 253.])}
for name, value in phosphines.items():
    print(f"{name}-P: HF {value['HF']:.1f} pm, MP2 {value['MP2']:.1f} pm, "
          f"HF basis shift {value['HF larger basis'] - value['HF']:+.1f} pm")
for level in ("HF", "HF larger basis", "MP2"):
    difference = phosphines["Au"][level] - phosphines["Ag"][level]
    print(f"covalent radius Au minus Ag, {level}: {difference:+.1f} pm")
    assert difference < 0
print("done: every assertion held")
```

Printed output:

```
Valence s orbital in the field of M+ (Hartree-Fock)
Ag    Z=47 NR : energy -5.83 eV, mean radius 196.8 pm, n* 1.527
Ag    Z=47 X2C: energy -6.24 eV, mean radius 186.5 pm, n* 1.477
Ag    Z/c 0.343, drop of n* 0.050, rule 1-gamma 0.061
Ag    NR virial ratio -E/T minus 1: 9.5e-05
no4f  Z=65 NR : energy -5.06 eV, mean radius 227.5 pm, n* 1.640
no4f  Z=65 X2C: energy -5.77 eV, mean radius 205.1 pm, n* 1.536
no4f  Z/c 0.474, drop of n* 0.104, rule 1-gamma 0.120
no4f  NR virial ratio -E/T minus 1: -1.3e-04
Au    Z=79 NR : energy -5.82 eV, mean radius 199.9 pm, n* 1.529
Au    Z=79 X2C: energy -7.41 eV, mean radius 167.5 pm, n* 1.355
Au    Z/c 0.576, drop of n* 0.174, rule 1-gamma 0.183
Au    NR virial ratio -E/T minus 1: 1.1e-04
Hydride bond lengths M-H (all-electron Hartree-Fock)
Ag    NR 177.1 pm, X2C 169.2 pm, relativistic contraction 7.9 pm
no4f  NR 209.0 pm, X2C 191.5 pm, relativistic contraction 17.5 pm
Au    NR 182.7 pm, X2C 157.6 pm, relativistic contraction 25.2 pm
lanthanide contraction, NR: 26.3 pm
lanthanide contraction, X2C: 33.9 pm
coupling of the two contractions: 7.6 pm
no4f minus Ag, NR (neither cause): +31.9 pm
Au minus Ag, NR (4f only): +5.6 pm
no4f minus Ag, X2C (relativity only): +22.3 pm
Au minus Ag, X2C (both): -11.7 pm
AuH, full relativistic change averaged over NR orbitals: 168.9 pm
AgH shift on enlarging the valence space: -0.08 pm
AuH shift on enlarging the valence space: -0.07 pm
AgH from effective core potential: 169.5 pm
AuH from effective core potential: 157.2 pm
[M(PH3)2]+: P-H 141 pm, angle M-P-H 117 degrees
Ag-P: HF 259.9 pm, MP2 246.4 pm, HF basis shift -1.5 pm
Au-P: HF 243.0 pm, MP2 236.0 pm, HF basis shift -2.1 pm
covalent radius Au minus Ag, HF: -16.9 pm
covalent radius Au minus Ag, HF larger basis: -17.4 pm
covalent radius Au minus Ag, MP2: -10.4 pm
done: every assertion held
```
